# Mean Conductance of a Chaotic Cavity with Time-Reversal Symmetry

**Q:** Take a cavity with two leads, each carrying $N$ open channels. If the motion inside is chaotic, an electron forgets where it came in and leaves through either lead with probability one half. The conductance should be $N/2$ in units of $e^2/h$. What is left to calculate?

**A:** That argument adds probabilities, whereas a coherent cavity adds amplitudes. Let $a$ be the vector of incoming amplitudes and $b$ that of outgoing ones, normalized to unit flux, with $b=Sa$. There are $M=2N$ channels. Current conservation makes $S$ unitary. At zero temperature and for one spin, the Landauer formula is

$$
g\equiv\frac{G}{e^2/h}=\sum_{a\in 2}\sum_{b\in 1}|S_{ab}|^2 .
$$

Your argument ignores a second constraint. Without a magnetic field or spin-orbit coupling, complex conjugation of a state gives another allowed state with the motion reversed. Choose the channels so that conjugation turns incoming mode $n$ into outgoing mode $n$. The reversed state has incoming amplitudes $b^*$ and outgoing amplitudes $a^*$, so $a^*=Sb^*$. Conjugating $b=Sa$ gives $b^*=S^*a^*$. Together they give $a^*=SS^*a^*$ for every $a$, hence $S^*=S^{-1}=S^\dagger$, and therefore

$$
S=S^T .
$$

**Q:** A symmetric matrix is still one particular matrix. Over what do you average, and who chose the weights?

**A:** The average runs over small changes of shape or energy. The weights are an assumption: no symmetric unitary matrix is preferred. This is the circular orthogonal ensemble (COE), and its defining property is that $S$ and

$$
S'=VSV^T
$$

are equally likely for every fixed unitary $V$. One can generate it as $S=UU^T$, with $U$ drawn uniformly (with Haar measure) from the unitary group. Replacing $U$ by $VU$ leaves that measure unchanged and turns $S$ into $VSV^T$.

The assumption has physical conditions. The electron must stay much longer than one crossing of the cavity, or direct paths leave a fixed part in $S$. The contacts must be ideal, because a barrier reflects some electrons promptly and again gives $S$ a nonzero mean. Chaos alone guarantees neither condition.

**Q:** Integrals over a matrix group are usually looked up. I would rather not trust a table.

**A:** None is needed. If $V$ permutes channels, invariance shows that there are just two different mean probabilities:

$$
A=\langle|S_{aa}|^2\rangle,\qquad B=\langle|S_{ab}|^2\rangle\quad(a\ne b).
$$

Next take $V=\mathrm{diag}(e^{i\varphi},1,1,\ldots)$. Then $S_{11}\to e^{2i\varphi}S_{11}$ and $S_{12}\to e^{i\varphi}S_{12}$, while $S_{22}$ is unchanged. The average $\langle S_{11}S_{22}^*\rangle$ must equal itself times $e^{2i\varphi}$ for all $\varphi$, so it vanishes. In the same way $\langle S_{11}S_{12}^*\rangle$ and $\langle S_{12}S_{22}^*\rangle$ each acquire $e^{i\varphi}$ and vanish.

Now mix channels 1 and 2 by a rotation through $45^\circ$, so that the first row of $V$ is $(1,1,0,\ldots)/\sqrt2$. Using $S_{21}=S_{12}$,

$$
S'_{11}=\tfrac12(S_{11}+S_{12}+S_{21}+S_{22})
=\tfrac12(S_{11}+2S_{12}+S_{22}).
$$

Square the modulus and average. The cross terms are gone, and invariance demands that the result again be $A$:

$$
A=\tfrac14(A+4B+A)\;\Rightarrow\;4A=2A+4B\;\Rightarrow\;A=2B .
$$

An electron therefore returns into its own channel twice as often as it goes into any other given channel. This is coherent backscattering.

**Q:** That fixes a ratio. What fixes the size?

**A:** Unitarity. Each column of $S$ has unit norm, and contains one diagonal and $M-1$ off-diagonal elements:

$$
1=A+(M-1)B=(M+1)B,
$$

$$
B=\frac1{M+1},\qquad A=\frac2{M+1}.
$$

For $N=2$, so $M=4$, these are $1/5$ and $2/5$. A sample of 20,000 matrices gave 0.199 and 0.399, and 0.401 for $\langle|S'_{11}|^2\rangle$ after the rotation.

**Q:** Then what is the mean conductance?

**A:** Transmission joins different leads, so all its $N^2$ terms are off-diagonal:

$$
\langle g\rangle=N^2B=\frac{N^2}{2N+1}.
$$

Reflection back into lead 1 has $N$ diagonal and $N(N-1)$ off-diagonal terms:

$$
\langle R\rangle=\frac{2N+N(N-1)}{2N+1}=\frac{N(N+1)}{2N+1}.
$$

The sum is $N(2N+1)/(2N+1)=N$, as current conservation requires.

To see the behaviour at large $N$, multiply out

$$
(2N+1)\left(\frac N2-\frac14\right)=N^2-\frac N2+\frac N2-\frac14=N^2-\frac14 .
$$

Moving the $1/4$ to the other side and dividing by $2N+1$ gives

$$
\frac{N^2}{2N+1}=\frac N2-\frac14+\frac1{4(2N+1)} .
$$

Thus $N/2-1/4$ is the limiting form, and the last term is its error. At $N=1$ the full result is $1/3$ and the limiting form $1/4$, which is 25% too low relative to the full result. At $N=5$ the values are 2.273 and 2.250, a difference of about 1%.

**Q:** The case $N=1$ looks suspicious. Can it be done without the invariance argument?

**A:** Yes. Apart from phases multiplying its rows, which do not affect $|S_{12}|$, a $2\times2$ unitary matrix is

$$
U=\begin{pmatrix}c&se^{i\varphi}\\-se^{-i\varphi}&c\end{pmatrix},\qquad c^2+s^2=1 .
$$

From $S=UU^T$,

$$
S_{12}=U_{11}U_{21}+U_{12}U_{22}=-cse^{-i\varphi}+cse^{i\varphi}=2ics\sin\varphi .
$$

The first row of $U$ is a uniformly distributed unit vector in two complex dimensions. For such a vector $p=s^2$ is uniform on $[0,1]$ and $\varphi$ is uniform on the circle. Hence

$$
\langle|S_{12}|^2\rangle=4\int_0^1p(1-p)\,dp\;\langle\sin^2\varphi\rangle
=4\cdot\frac16\cdot\frac12=\frac13 .
$$

**Q:** So my estimate of $N/2$ was wrong even for large $N$. Is it ever right?

**A:** It is the mean when time-reversal symmetry is fully broken but coherence remains. $S$ need not be symmetric then, and the uniform ensemble is invariant under $S\to VSV'$ with independent unitary $V$ and $V'$. Permuting rows and columns separately makes all mean probabilities equal, so each is $1/M$ and $\langle g\rangle=N^2/(2N)=N/2$. The deficit caused by time-reversal symmetry is

$$
\delta=\frac N2-\frac{N^2}{2N+1}=\frac{N}{2(2N+1)}\;\longrightarrow\;\frac14 .
$$

**Q:** Why one quarter? Backscattering is doubled, which sounds like a larger effect.

**A:** Count where the probability comes from. Compared with the unitary case, each diagonal element gains

$$
\frac2{2N+1}-\frac1{2N}=\frac{2N-1}{2N(2N+1)} ,
$$

so the $N$ diagonal terms of one lead gain $(2N-1)/[2(2N+1)]$, which tends to $1/2$. Each off-diagonal element loses

$$
\frac1{2N}-\frac1{2N+1}=\frac1{2N(2N+1)} .
$$

The $N(N-1)$ off-diagonal reflections together lose $(N-1)/[2(2N+1)]$, and the $N^2$ transmissions lose $N/[2(2N+1)]$. For large $N$ the gain of one half is paid for equally by reflection into other channels and by transmission. Transmission pays one quarter.

**Q:** You put the invariance in by hand. Does it emerge from anything with energy levels?

**A:** It can be tested on a cavity described by a random real symmetric Hamiltonian with 80 levels, coupled ideally to two leads with $N=2$. Here $S$ is computed from the Hamiltonian, not drawn from the COE. The mean of 4,000 samples was $0.797\pm0.005$, against $4/5$. With complex Hermitian Hamiltonians, which break time reversal, it was $1.004\pm0.004$, against 1. This supports the two ensembles as descriptions of a random Hamiltonian. It does not prove that a given cavity shape obeys them.

The same calculation tests a formula for the dwell time. Let $\Delta$ be the mean level spacing for one spin. Each level crossed in energy adds $2\pi$ to the total scattering phase, so that phase grows at the mean rate $2\pi/\Delta$. Multiplying by $\hbar$ gives the sum of the delays of all $M$ channels, $h/\Delta$, and the mean delay is

$$
\tau_d=\frac{h}{M\Delta}.
$$

The simulated delay was 0.985 of this value.

**Q:** Give me a device, with numbers.

**A:** Consider a gated electron cavity in GaAs, with rough typical parameters: area 1 µm² (about 1 µm across), density $3\times10^{11}$ cm$^{-2}$, mobility $10^6$ cm²/Vs, effective mass $0.067\,m_e$, and temperature 0.1 K. The contacts are 60 nm wide. The outline must be irregular, because ballistic motion in an exact square is regular, not chaotic.

With two spins, $k_F=\sqrt{2\pi n}$, and the Fermi wavelength is 45.8 nm. A hard-wall contact of width $W$ passes the integer part of $k_FW/\pi=2W/\lambda_F=120/45.8=2.62$ channels, so $N=2$. Therefore

$$
\langle g\rangle=\frac{2^2}{5}=0.800,\qquad \delta=1-0.800=0.200 .
$$

Two independent spins double the conductance. With $e^2/h=38.74$ µS,

$$
\langle G\rangle=2(0.800)(38.74\ \mu\mathrm S)=62.0\ \mu\mathrm S,
$$

and breaking time reversal while keeping coherence would raise it by 15.5 µS.

**Q:** Does this device stay within your assumptions?

**A:** First check the times. In area $\mathcal A$ there are $\mathcal Ak^2/4\pi$ states per spin below wavenumber $k$. With $E=\hbar^2k^2/2m$ the density of states is $m\mathcal A/2\pi\hbar^2$, so

$$
\Delta=\frac{2\pi\hbar^2}{m\mathcal A}=7.15\ \mu\mathrm{eV}.
$$

This gives $h/\Delta=0.579$ ns and $\tau_d=0.579/4=0.145$ ns. At the Fermi velocity, $2.37\times10^5$ m/s, one crossing takes 4.2 ps. The electron stays for about 34 crossings, which favours the ensemble. The mean free path is 9.0 µm, longer than the cavity. Static impurities met along the way do not break time-reversal symmetry.

The thermal energy is 8.6 µeV, comparable with $\Delta$ but far below the Fermi energy of 10.7 meV. Thermal broadening averages $g$ over energy. The ensemble mean is the same throughout that narrow window while $N$ stays fixed, so broadening by itself does not shift it.

**Q:** And dephasing? Surely any loss of phase memory removes part of the deficit.

**A:** Not any loss, as a simple model shows. Attach a voltage probe $\phi$ with $N_\phi$ open channels. It absorbs electrons and returns them without phase memory, drawing no net current. Let $T_{ij}$ be the total transmission from $j$ to $i$. With lead 1 at voltage $V$ and lead 2 at zero, zero probe current requires

$$
(T_{\phi1}+T_{\phi2})V_\phi=T_{\phi1}V .
$$

The current into lead 2 then gives

$$
g=T_{21}+\frac{T_{2\phi}T_{\phi1}}{T_{\phi1}+T_{\phi2}} .
$$

For one probe channel, compare this with a mirror of phase $\theta$ closing that channel. If $r=S_{\phi\phi}$, summing the repeated reflections gives

$$
\tilde S_{ab}=S_{ab}+S_{a\phi}S_{\phi b}\sum_{k=0}^{\infty}e^{i(k+1)\theta}r^k .
$$

Averaging $|\tilde S_{ab}|^2$ over $\theta$ removes products of different powers of $e^{i\theta}$:

$$
\overline{|\tilde S_{ab}|^2}=|S_{ab}|^2+\frac{|S_{a\phi}|^2|S_{\phi b}|^2}{1-|r|^2} .
$$

Unitarity gives $1-|r|^2=T_{\phi1}+T_{\phi2}$. Summing over the leads reproduces the probe formula. But $\tilde S$ is again symmetric and unitary, and its distribution is invariant under $\tilde S\to V\tilde SV^T$ for every unitary $V$ acting on the lead channels. It has the same mean conductance, $N^2/(2N+1)$. A mirror gives a path and its reverse the same phase, so it cannot spoil their interference.

**Q:** Then how does the deficit ever disappear?

**A:** It takes more than one probe channel. Consider a path that visits two probe modes and returns to its starting channel, and its reverse, which visits them in the opposite order. Separate mirrors give both the same total phase, so they still interfere. A probe erases the phase at each visit, and that interference is lost. This happens even if each channel belongs to a separate probe. A single probe with several channels can also return an electron in a different mode from the one it entered. For four channels this makes the deficit smaller than four separate one-channel probes do. For the GaAs cavity with $N=2$, samples of 20,000 matrices gave the following.

| $N_\phi$ | $h/(N_\phi\Delta)$ (ns) | $\langle g\rangle$, symmetric | deficit |
|---|---|---|---|
| 1 | 0.579 | 0.799 | 0.202 |
| 4 | 0.145 | 0.873 | 0.127 |
| 8 | 0.072 | 0.914 | 0.086 |

The standard errors of the deficits are at most 0.0024. The second column is the mean time to escape into the probe if it were the sole exit.

Each deficit is measured from the sampled unitary mean. The exact unitary mean stays $N/2$ for any $N_\phi$. In that ensemble the two output leads can be exchanged while the inputs are held fixed. Averaging $g$ with its exchanged form gives

$$
\langle g\rangle=\frac12\left\langle T_{11}+T_{21}+\frac{(T_{1\phi}+T_{2\phi})T_{\phi1}}{T_{\phi1}+T_{\phi2}}\right\rangle .
$$

Unitarity gives $T_{11}+T_{21}=N-T_{\phi1}$ and $T_{1\phi}+T_{2\phi}=T_{\phi1}+T_{\phi2}$. The bracket is $N-T_{\phi1}+T_{\phi1}=N$.

**Q:** How far could a real GaAs device lie from 62 µS?

**A:** First, 62 µS is an ensemble mean, and one cavity can lie well away from it. For $N=2$ the standard error of 20,000 samples was 0.0023, so the spread between single samples is $0.0023\sqrt{20000}$, or roughly 0.3 per spin. For both spins at zero temperature that is about 25 µS. Thermal averaging reduces this spread by an amount I have not calculated.

The mean itself can also shift, because full coherence is an idealization. If dephasing acted like the four-channel probe, the mean would be $2(0.873)(38.74)=67.6$ µS, about 9% above the coherent value. A localized probe is one model, and its escape time alone does not determine the loss in a real device. In particular, the unchanged deficit for $N_\phi=1$ is special to a single ideal channel. The same escape rate spread over many weakly coupled channels, which is closer to dephasing throughout the cavity, lowers the deficit to about 0.17. Contact barriers and charging effects are also omitted, and I have no estimate of their size here.

**Q:** How carefully must the magnetic field be cancelled?

**A:** A closed path enclosing signed area $a$ acquires the phase $eBa/\hbar$, and its reverse acquires the opposite phase. Their interference is therefore multiplied by $\cos(2eBa/\hbar)$. As a rough model, I replaced the outline by a square of the same area and used random closed polygons with corners on its edge and 44 chords, about the number in a mean dwell time. The average cosine fell to one half at 0.5 mT. Doubling the number of chords lowered this field to 0.35 mT, a factor close to $\sqrt2$, consistent with areas that add randomly. The model fixes the number of chords, whereas real dwell times vary, so the field is an order of magnitude.

Spin-orbit coupling can be sized on the same polygons. If a loop rotates the spin by $R$, its reverse rotates it by $R^{-1}$, and the spin-averaged interference factor is $\frac12\mathrm{Tr}\,R^2$. I took the rotation axis in the plane and perpendicular to the path. For a rough precession length of 4 µm per radian the mean factor was 0.999. At 1 µm it was 0.75. These values hold only for a coupling linear in $k$, whose rotations nearly cancel around a closed loop. GaAs also has a Dresselhaus term cubic in $k$, of strength $\gamma$, whose third-harmonic part does not cancel in this way. Its precession length is $(\hbar^2/2m)/(\gamma k_F^2/4)$, about 11 µm for $\gamma=11$ eV Å$^3$ and 4.5 µm for $\gamma=27$ eV Å$^3$. Added to the 4 µm linear term on such polygons, it lowers the factor to about 0.88 and 0.44. Spin-orbit coupling therefore cannot be assumed negligible in this cavity. It would reduce the deficit and raise the mean above 62 µS.

**Q:** My films are amorphous indium-gallium-zinc oxide. May I subtract one quarter there too?

**A:** Not on this basis. With rough values of $10^{13}$ cm$^{-2}$ and 15 cm²/Vs, the nominal mean free path is 0.78 nm, so a micrometre-sized region is no ballistic cavity. Disorder alone would not rule out the COE: a disordered region could qualify if electrons explored it much faster than they escaped. That requires the interior to conduct much better than the contacts. Here the nominal sheet conductance, with both spins, is $0.62\,e^2/h$, below even the $1.6\,e^2/h$ of the two-channel cavity. The film itself would limit the current, and the uniform mixing behind $N^2/(2N+1)$ would be missing. With these values $k_F\ell\approx0.6$, below one, so both numbers are only nominal and need not hold at the low temperatures where coherence matters.

## Calculated quantities

```
N=1 Haar quadrature: 0.333333 e^2/h
N, COE formula, COE sample, std error, N/2-1/4, CUE sample [e^2/h]
1, 0.3333, 0.3339, 0.0021, 0.2500, 0.5018
2, 0.8000, 0.7997, 0.0023, 0.7500, 0.9997
3, 1.2857, 1.2872, 0.0023, 1.2500, 1.4978
5, 2.2727, 2.2724, 0.0024, 2.2500, 2.4998
N=2 sampled mean |S_aa|^2: 0.3994
N=2 sampled mean |S_ab|^2, a != b: 0.1987
N=2 mean |S'_11|^2 after 45 deg rotation: 0.4009
Hamiltonian cavity N=2, time reversal: 0.797 e^2/h
Hamiltonian cavity N=2, none: 1.004 e^2/h
standard errors: 0.005, 0.004 e^2/h
mean delay / (h/(M Delta)): 0.985
GaAs inputs: mass 0.067 m_e, side 1.0 um
density 3.0e+11 cm^-2, mobility 1.0e+06 cm2/Vs
contact width 60 nm, temperature 0.10 K
Fermi wavelength: 45.8 nm
k_F W/pi: 2.62, open channels N: 2
Fermi velocity: 2.372e+05 m/s
Fermi energy: 10.72 meV
mean free path: 9.04 um
level spacing per spin: 7.15 ueV
spacing from box count: 7.29 ueV
thermal energy: 8.62 ueV
crossing time: 4.22 ps
dwell time: 144.7 ps
dwell/crossing: 34.3
conductance quantum e^2/h: 38.740 uS
mean conductance, one spin: 0.800 e^2/h
mean conductance, two spins: 61.98 uS
deficit, one spin: 0.200 e^2/h
deficit, two spins: 15.50 uS
probe channels, escape time [ns], COE, CUE, rise, error [e^2/h]
1, 0.579, 0.7988, 1.0010, 0.2022, 0.0024
4, 0.145, 0.8734, 1.0006, 0.1272, 0.0016
8, 0.072, 0.9137, 1.0002, 0.0864, 0.0011
chords in a mean dwell time: 44
field halving the interference (rough): 0.495 mT
same, loops twice as long: 0.352 mT
spin precession length per radian: 4.0 um
spin-orbit factor on interference: 0.9988
same, precession length/4: 0.7508
oxide film: 1.0e+13 cm^-2, 15 cm2/Vs
oxide film nominal mean free path: 0.78 nm
oxide film sheet conductance: 0.62 e^2/h
```
